# Carrier saturation by an amphoteric dopant at high total doping

**Result.** A dopant X sits in a compound semiconductor as a donor on cation sites (density $N_D$) or as an acceptor on anion sites (density $N_A$). Suppose that site equilibrium gives

$$\frac{N_A}{N_D}=\left(\frac{n}{n_s}\right)^2 ,$$

where $n$ is the electron density and $n_s$ is fixed by temperature and the host chemical potentials. With full ionization, raising the total doping $N=N_D+N_A$ without bound gives

$$n\to n_s,\qquad N_D-N_A\to n_s-\frac{n_i^2}{n_s},\qquad \frac{N_A}{N}\to\frac12 ,$$

where $n_i$ is the intrinsic density. The carriers saturate because further dopant atoms divide almost equally between the two sites. "Without bound" means far above the carrier densities at saturation, yet far below the density $M$ of sites on one sublattice, so that the dopants stay dilute.

The algebra uses atomic units, and $T$ stands for $k_BT$, an energy.

## 1. The simplest case: no holes

Take the square law as given and neglect holes. Write $r=N_A/N_D=n^2/n_s^2$. Since $N=N_D(1+r)$,

$$N_D=\frac{N}{1+r},\qquad N_A=\frac{Nr}{1+r}.$$

Each donor carries charge $+1$ and each acceptor $-1$, so neutrality requires $n=N_D-N_A$:

$$n=N\,\frac{1-r}{1+r}=N\,\frac{n_s^2-n^2}{n_s^2+n^2}. \tag{1}$$

The left side is positive, so $n<n_s$. Dividing by $N$ gives $n/N<n_s/N$, which vanishes as $N$ grows. The fraction on the right must then vanish too, and this requires $n\to n_s$.

**Low-doping limit.** For $n\ll n_s$ the fraction is $1-2n^2/n_s^2$ to leading order. Replacing $n$ by $N$ in this small correction gives

$$n\approx N\left(1-\frac{2N^2}{n_s^2}\right),\qquad N\ll n_s .$$

Nearly every atom is a donor. Each atom on the wrong site costs two electrons, the one it fails to give and the one it captures, hence the factor 2.

## 2. Where the square law comes from

Let $E_D$ be the energy of replacing a host cation by the ion X$^+$, and $E_A$ that of replacing a host anion by X$^-$, apart from the exchange of particles with reservoirs. Making the donor takes an X atom from its reservoir ($-\mu_X$), returns a cation atom to the host reservoir ($+\mu_c$) and releases an electron at the Fermi level ($+E_F$). With $N_D$ donors on $M$ sites, the free energy per volume contains

$$N_D(E_D+\mu_c-\mu_X+E_F)-T\ln\binom{M}{N_D}.$$

By Stirling's formula the derivative of the logarithm is $\ln[(M-N_D)/N_D]$, which is $\ln(M/N_D)$ for dilute dopants. Setting the total derivative to zero gives

$$N_D=M\exp\left[-\frac{E_D+\mu_c-\mu_X+E_F}{T}\right].$$

The acceptor returns an anion atom and takes up an electron, so $\mu_c$ becomes $\mu_a$ and the sign of $E_F$ changes:

$$N_A=M\exp\left[-\frac{E_A+\mu_a-\mu_X-E_F}{T}\right].$$

In the ratio $\mu_X$ cancels, while the two Fermi-level terms add:

$$\frac{N_A}{N_D}=\exp\left[\frac{2(E_F-E_s)}{T}\right],\qquad E_s=\tfrac12\,(E_A-E_D+\mu_a-\mu_c). \tag{2}$$

The 2 is the difference between the charges $+1$ and $-1$. At $E_F=E_s$ both sites are equally favourable.

In the product it is $E_F$ that cancels:

$$N_DN_A=M^2\exp\left[\frac{2\mu_X-E_D-E_A-\mu_c-\mu_a}{T}\right].$$

A greater supply of X therefore raises the product of the two populations, while the electrons decide how it is shared.

For a parabolic band with edge $E_c$ and mass $m^*$, in the Boltzmann regime,

$$n=2\int\frac{d^3k}{(2\pi)^3}\,e^{-(E_c+k^2/2m^*-E_F)/T}=N_c\,e^{(E_F-E_c)/T},\qquad N_c=2\left(\frac{m^*T}{2\pi}\right)^{3/2},$$

because the Gaussian integral is $(2\pi m^*T)^{3/2}$. Define $n_s=N_ce^{(E_s-E_c)/T}$. Then $n/n_s=e^{(E_F-E_s)/T}$, and equation (2) becomes the square law.

**Limit of a passive host.** Why must the host potentials be fixed? If the displaced host atoms stayed in a small closed vessel, they could change $\mu_a-\mu_c$, and $n_s$ would then depend on $N$. The reservoirs must be large enough to absorb them.

When they are, the compound fixes the sum $\mu_c+\mu_a=\mu_{ca}$, so $\mu_a-\mu_c=2\mu_a-\mu_{ca}$. Hence $E_s$ rises one for one with $\mu_a$, and $n_s\propto e^{\mu_a/T}$ at fixed temperature. For an ideal diatomic anion vapour of pressure $P$, $2\mu_a=T\ln P+\text{const}$, so

$$n_s\propto P^{1/2}.$$

Ten times the pressure multiplies $n_s$ by 3.16. This holds for Boltzmann electrons, and while the compound is stable against separation of either element.

## 3. Holes included

With holes, $p=n_i^2/n$ and neutrality reads $n-p=N_D-N_A$:

$$n-\frac{n_i^2}{n}=N\,\frac{n_s^2-n^2}{n_s^2+n^2}. \tag{3}$$

The left side has derivative $1+n_i^2/n^2>0$. The fraction on the right has derivative $-4nn_s^2/(n_s^2+n^2)^2<0$. There is thus at most one root. At $n=n_i$ the left side vanishes, and at $n=n_s$ the right side does, so the root lies between these densities.

Cleared of fractions, (3) is a quartic equation in $n$. Solving for $N$ avoids it:

$$N=\left(n-\frac{n_i^2}{n}\right)\frac{n_s^2+n^2}{n_s^2-n^2}. \tag{4}$$

Let $n$ move from $n_i$ to $n_s$. Both factors grow in magnitude and have the same sign, so $N$ rises steadily from zero to infinity. It diverges at $n=n_s$ and nowhere earlier, which proves the saturation.

**High-doping limit.** Put $n=n_s(1-\delta)$ and $p_s=n_i^2/n_s$. The fraction in (3) is

$$\frac{1-(1-\delta)^2}{1+(1-\delta)^2}=\frac{2\delta-\delta^2}{2-2\delta+\delta^2}\approx\delta,$$

while the left side is $n_s-p_s$ to leading order. Hence $\delta=(n_s-p_s)/N$ and

$$n\approx n_s\left(1-\frac{n_s-p_s}{N}\right),\qquad N\gg n_s+p_s. \tag{5}$$

The condition on $N$ comes from the left side, whose own change, $-\delta(n_s+p_s)$, must be small beside $N\delta$. The acceptor share follows from $N_D+N_A=N$ and $N_D-N_A=n-p$:

$$\frac{N_A}{N}=\frac12-\frac{n-p}{2N}.$$

**The p-type case.** Nothing above required $n_s>n_i$. If $n_s<n_i$, then $n$ falls from $n_i$ to $n_s$, and the holes rise to $p_s>n_i$. Since $n/n_s=p_s/p$, the square law reads $N_D/N_A=(p/p_s)^2$, the same problem with the carriers exchanged. If $n_s=n_i$, the material stays intrinsic at every $N$ in this model.

## 4. Degenerate electrons

Equation (2) does not use Boltzmann statistics; only its translation into $n$ does. With $y=(E_F-E_s)/T$ we have $r=e^{2y}$ and $(1-r)/(1+r)=-\tanh y$, so in general

$$n(E_F)-p(E_F)=N\tanh\frac{E_s-E_F}{T}. \tag{6}$$

The left side rises with $E_F$ and the right side falls. As $N\to\infty$ the solution goes to $E_F=E_s$, and the saturated density is $n(E_s)$ for whatever density of states the host has. The Fermi level is the more general saturated quantity.

The square law itself changes. Its local exponent is

$$\frac{d\ln r}{d\ln n}=\frac{2n}{T\,dn/dE_F}.$$

With Fermi occupation $f$, the quantity $T\,dn/dE_F$ is the integral of the density of states times $f(1-f)$, which is smaller than $n$. The exponent therefore exceeds 2. It returns to 2 when $f\ll1$. Deep in a parabolic band $n\propto(E_F-E_c)^{3/2}$, and it becomes $\tfrac43(E_F-E_c)/T$.

## 5. Pairs and other defects

A donor and an acceptor on neighbouring sites form a neutral pair. In zinc blende each cation site has four anion neighbours, so there are $4M$ pair positions. With binding energy $B$ the pair density is

$$N_P=4M\,\frac{N_D}{M}\frac{N_A}{M}\,e^{B/T}=KN_DN_A,\qquad K=\frac4M e^{B/T}.$$

From here on $N_D$ and $N_A$ count isolated ions, with sum $S$. Each pair holds two dopants, and near saturation $N_D\approx N_A\approx S/2$, so

$$N=S+2KN_DN_A\approx S+\tfrac12KS^2 .$$

Pairs carry no charge, so (3) holds with $S$ in place of $N$. For large $N$, $S\approx\sqrt{2N/K}$ still grows without bound. The limit $n_s$ is unchanged, but the shortfall now shrinks as $N^{-1/2}$ instead of $N^{-1}$.

Isolated charged vacancies also leave the limit alone. At fixed host potentials their density depends on $n$ but not on $N$, so they add a bounded term to (3). At finite $N$ they can still lower $n$ appreciably, until $N$ far exceeds the charge they carry.

A charged complex containing X is different. Let it have charge $-q$ and density $c(n)N_D$. Its charge grows with the doping, and at large $N$ neutrality requires $N_D-N_A-qcN_D=0$ to leading order, or

$$\left(\frac{n}{n_s}\right)^2+q\,c(n)=1 .$$

The electron density then saturates below $n_s$. A cation vacancy bound to a donor can act in this way.

## 6. Example: a silicon-doped GaAs contact layer

Silicon is a donor on gallium sites and an acceptor on arsenic sites. The rough typical parameters are a growth temperature of 850 K ($T=0.0732$ eV), electron and hole masses of 0.067 and 0.5, a gap of 1.15 eV at growth, and relative permittivity $\varepsilon=12.9$. The level $E_s$ is chosen 0.05 eV above the band edge.

The band densities are $N_c=2.076\times10^{18}$ and $N_v=4.23\times10^{19}$ cm$^{-3}$. Then

$$n_s=2.076\times10^{18}\,e^{0.05/0.0732}=4.11\times10^{18}\ \text{cm}^{-3},$$

or $4.11\times10^{-6}$ Å$^{-3}$. The intrinsic density is $n_i=\sqrt{N_cN_v}\,e^{-1.15/(2\times0.0732)}=3.65\times10^{15}$ cm$^{-3}$, so $p_s\approx3\times10^{12}$ cm$^{-3}$ is negligible. Solving (3) by numerical root finding gives:

| $N$ (cm$^{-3}$) | $n$ (cm$^{-3}$) | $N_A/N$ |
|---|---|---|
| $10^{17}$ | $1.00\times10^{17}$ | 0.0006 |
| $10^{18}$ | $9.07\times10^{17}$ | 0.0465 |
| $10^{19}$ | $3.01\times10^{18}$ | 0.3495 |
| $10^{20}$ | $3.95\times10^{18}$ | 0.480 |

The third row can be followed by hand. There $(n/n_s)^2=(3.011/4.108)^2=0.537$, and $10^{19}\times(1-0.537)/(1+0.537)=3.01\times10^{18}$ cm$^{-3}$, which is $n$ again.

The last tenfold increase in silicon adds 31% to the carriers. At $N=10^{20}$ cm$^{-3}$ equation (5) gives $3.94\times10^{18}$ cm$^{-3}$, close to the full solution. There are then about 25 ionized dopants per electron, although silicon fills only 0.45% of as many sites as one sublattice has.

## 7. What the simple model leaves out

The following estimates keep $E_s$ at 0.05 eV above the band edge.

**Band structure.** At this $E_s$ the electrons are not dilute. Fermi statistics in one parabolic valley lower the saturated density to $2.64\times10^{18}$ cm$^{-3}$. I then add nonparabolicity, $k^2/2m^*=E(1+\alpha E)$ with $\alpha=0.6$ eV$^{-1}$, and the L and X valleys at 0.29 and 0.48 eV with density-of-states masses 0.56 and 0.85, all rough values near room temperature. Integration over $k$ gives $5.33\times10^{18}$ cm$^{-3}$, 30% above the simple result. The offsets shift with temperature: with about 0.25 and 0.52 eV, more suitable at 850 K, the density is about $6.5\times10^{18}$ cm$^{-3}$, or nearly 60% above it. This keeps the central-valley mass at 0.067; the mass falls on heating, and a rough 0.057 would lower the figure to about $5.9\times10^{18}$ cm$^{-3}$. The local exponent at $E_s$ is 2.87 for the single valley and 2.42 for the full set with the room-temperature offsets, so the square law is only approximate here. The pressure law weakens for the same reason: with the offsets for 850 K, ten times the pressure of a diatomic anion vapour multiplies the saturated density by about 2.6, not 3.16. Saturation at $E_s$ survives.

**Pairs.** Coulomb attraction at the bond length of 0.245 nm, screened by $\varepsilon$, gives $B\approx0.456$ eV. At $N=10^{20}$ cm$^{-3}$ this places 63% of the dopants in pairs, yet $n$ falls only from $3.95$ to $3.72\times10^{18}$ cm$^{-3}$. This leaves out screening by mobile charges, which lowers the energy of isolated ions and so weakens the binding. In the linear theory described next, screening by the carriers alone reduces the share to about 57% and the fall in $n$ to about 5%. If the isolated dopants also screen, a case beyond the range of linear theory, the share is roughly 35–40% and the fall about 2%. The macroscopic permittivity is also doubtful at one bond length, so the share is only a rough estimate.

**Screening.** In linear screening theory the cloud around a unit charge produces the potential $-1/(\varepsilon\lambda)$ at its centre. Building up the charge gradually gives half of this as an energy, a lowering $w=1/(2\varepsilon\lambda)$, with $\lambda^2=\varepsilon T/(4\pi\Sigma)$ for a density $\Sigma$ of mobile unit charges. Both dopant ions are lowered equally, so $E_s$ stays put, but the electrons at a given $E_F$ increase by $e^{w/T}$.

Screening by the carriers alone gives $\lambda=3.6$ nm, $w=0.016$ eV and a factor 1.24. If $10^{20}$ cm$^{-3}$ of mobile dopants also screen, $w=0.079$ eV exceeds $T$ and the formal factor is 2.9. Both factors treat the electron as a point charge. Its thermal wavelength, about 10 nm, exceeds both screening lengths, and allowing for this within linear theory reduces the factors to about 1.2 and 1.4. Linear theory has failed in the second case, but the trend is a warning: with strong interactions $n_s$ can drift with $N$, and strict saturation belongs to the ideal dilute model. Exchange among the electrons is left out of these factors; with Fermi statistics it lowers their energy by a further 0.010 eV at this Fermi level, adding about 10% to the density.

**Growth surface.** Equilibrium must be reached in the neutral bulk. If the sites are instead settled at a surface whose Fermi level is pinned 0.6 eV below the band edge, equation (2) gives $N_A/N_D=e^{-2(0.65)/0.0732}\approx2\times10^{-8}$. Almost every atom enters as a donor. If burial then freezes the sites, the bulk limit does not apply.

## 8. After cooling: the metal contact

Suppose site exchange stops at the growth temperature. Cooling then removes the thermal holes but keeps $d=N_D-N_A$. With the dopants still ionized, the layer grown with $N=10^{20}$ cm$^{-3}$ has $n\approx d=3.95\times10^{18}$ cm$^{-3}$ at 300 K.

Under a metal contact the depleted layer obeys $V''=4\pi d/\varepsilon$, with $V=V'=0$ at its inner edge $x=w_d$. Hence $V=2\pi d(w_d-x)^2/\varepsilon$, and a band bending $V_b$ requires

$$w_d=\sqrt{\frac{\varepsilon V_b}{2\pi d}} .$$

The semiclassical tunnelling exponent for an electron at the bulk band edge is

$$2\int_0^{w_d}\!\sqrt{2m^*V}\,dx=w_d^2\sqrt{\frac{4\pi m^*d}{\varepsilon}}=\frac{V_b}{E_{00}},\qquad E_{00}=\sqrt{\frac{\pi d}{\varepsilon m^*}} .$$

Both lengths and energies depend on the net doping, not on $N$. For $V_b=0.8$ eV, a rough value for such a contact, $w_d=17.0$ nm, $E_{00}=0.040$ eV and the exponent is 20.2. If all $10^{20}$ cm$^{-3}$ atoms were donors, the same formulas would give 3.4 nm, 0.200 eV and 4.0. That comparison holds $V_b$ and $m^*$ fixed and ignores the strong degeneracy of the second layer. Since $E_{00}$ in the saturated layer is comparable with $k_BT=0.026$ eV, thermal excitation and tunnelling both matter.

Two corrections change the width and the barrier height moderately. The Fermi level at 300 K lies 0.13 eV above the band edge; if 0.8 eV is the barrier measured from the Fermi level, the bending is larger by this amount and the width becomes 18.3 nm. Tunnelling is more sensitive: for an electron at the Fermi level the exponent is then about 16 instead of 20 if the layer is taken as fully depleted. The layer is degenerate, however, and the electrons remaining at the inner edge weaken the field there. Solving Poisson's equation with them included gives about 17.6, which raises the transmission roughly thirteen-fold. These exponents assume a parabolic band, although the barrier reaches more than half a gap below the band edge. A simple two-band relation, in which $U$ is replaced by $U(1-U/E_g)$ at depth $U$ below the edge with $E_g=1.42$ eV, lowers the exponent at the Fermi level further, to about 13.5 for full depletion and 14.7 with the edge electrons included. These estimates of the transmission thus spread over nearly two orders of magnitude. The peak field is 0.94 MV/cm for a bending of 0.8 eV and about 1.0 MV/cm for the larger bending. An electron's image potential $-1/(4\varepsilon x)$ in a field $F$ lowers the barrier by $\sqrt{F/\varepsilon}$, here 0.10–0.11 eV.

**Beside the real material.** Electron densities in silicon-doped GaAs commonly level off at several $10^{18}$ cm$^{-3}$, as a rough figure. The model falls in this range because $E_s$ was chosen to put it there, so the agreement is no prediction. A total doping of $10^{20}$ cm$^{-3}$ is far above usual practice and serves to display the limit. Real layers can violate bulk equilibrium, form charged complexes or precipitate silicon. The estimates above move the density by some tens of per cent for band structure and carrier screening, and by 6% or less for pairs. Complexes and precipitation need formation energies not supplied here, and could move it further.

Numbers in the example were calculated in double precision.
